# How fast does an ion current charge a low-k film?

## Question

A film of porous organosilicate glass, 100 nm thick and with relative permittivity 2.5, covers a grounded metal. During plasma etching, a constant net positive current of 1 mA/cm² lands on the film and stays on its surface. How long does the surface take to rise by 10 V, how does this time depend on the film and the current, and how far can the estimate be trusted in a real plasma?

## Answer

### What is being charged

The film and the metal beneath it form a capacitor whose upper plate is the film surface. That plate is not a conductor, but the ions that land on it leave positive charge behind, and an equal negative charge flows from ground into the top of the metal. The charging time follows from how much charge this capacitor needs.

Let $d$ be the film thickness, $k$ its relative permittivity, and $J$ the net current density, meaning ion current minus electron current. The surface potential $V$ is measured from the metal, and the film starts uncharged. Four assumptions define the simple estimate:

- $J$ is constant until the target potential is reached.
- No charge leaks through the film.
- The field above the film is negligible compared with the field inside it.
- The charged area is much wider than $d$, so edges do not matter.

### From current to potential

With no loss, the surface charge per area after a time $t$ is
$$\sigma = Jt .$$

Now draw a flat box that encloses a piece of the surface, with its lower face inside the film and its upper face just above it. Gauss's law says that the displacement leaving the box equals the enclosed charge. Nothing leaves through the top, by assumption, so all of it leaves downward through the film. If $F$ is the magnitude of the field in the film, then
$$k\varepsilon_0 F=\sigma, \qquad F=\frac{\sigma}{k\varepsilon_0}.$$

The field points from the positive surface down to the metal, so the surface is at the higher potential. There is no charge inside the film, hence $F$ is uniform and
$$V = Fd = \frac{\sigma d}{k\varepsilon_0}.$$

The capacitance per area is therefore
$$C=\frac{\sigma}{V}=\frac{k\varepsilon_0}{d}.$$

Inserting $\sigma=Jt$ and solving for the time gives
$$t=\frac{CV}{J}=\frac{k\varepsilon_0V}{Jd}. \tag{1}$$

The charge really consists of separate ions, not a smooth sheet. This does not alter the mean potential. Averaging Poisson's equation over a wide area removes the lateral derivatives, apart from edge terms, and leaves a one-dimensional equation containing the mean charge alone. Equation (1) thus holds for the laterally averaged potential, while the potential close to a single ion differs from it.

### The numbers

With $\varepsilon_0=8.854\times10^{-14}$ F/cm and $d=10^{-5}$ cm,
$$C=\frac{2.5\times 8.854\times10^{-14}}{10^{-5}}\ \mathrm{F/cm^2}=22.14\ \mathrm{nF/cm^2}.$$

The charge needed for 10 V is
$$\sigma=22.14\ \mathrm{nF/cm^2}\times10\ \mathrm V=0.2214\ \mathrm{\mu C/cm^2},$$
and the current delivers it in
$$t=\frac{0.2214\times10^{-6}\ \mathrm{C/cm^2}}{10^{-3}\ \mathrm{A/cm^2}}=2.2\times10^{-4}\ \mathrm s=0.22\ \mathrm{ms}.$$

The answer to the first part of the question is roughly 0.2 ms. A numerical solution of Poisson's equation, with the charge $Jt$ placed on the film surface and a very wide vacuum gap above it, reaches 10 V at 0.2214 ms, in agreement with equation (1).

The time is short because little charge is needed. If each ion carries one elementary charge, the dose is $1.38\times10^{12}$ per cm², which corresponds to a mean spacing of 8.5 nm between charges. The field, however, is already substantial:
$$F=\frac{10\ \mathrm V}{10^{-5}\ \mathrm{cm}}=1\ \mathrm{MV/cm}.$$

### How the time scales

At a fixed target potential, equation (1) gives $t\propto k/(Jd)$. A current ten times smaller needs 2.2 ms instead of 0.22 ms. A film half as thick has twice the capacitance and needs twice the time to reach 10 V.

That last result does not mean that thin films are safer, because 10 V across half the thickness is twice the field. For dielectric damage, the field is often the more useful target. Substituting $V=Fd$ into equation (1) cancels the thickness:
$$t=\frac{k\varepsilon_0 F}{J}. \tag{2}$$

At given $k$ and $J$, every thickness reaches a given field at the same moment. The reason is visible in Gauss's law, where the field depends on the charge per area and not on the distance to the metal. The Poisson solution confirms this for films of 50 nm and 200 nm, which reach 1 MV/cm at the same time as the 100 nm film.

Equation (2) also gives the time to reach the breakdown field, if the current stays constant and leakage remains small compared with it all the way up to that field. For a rough breakdown field of 5 MV/cm, the time is five times that for 1 MV/cm, or 1.1 ms, and the 100 nm film then carries 50 V. Whether a plasma can drive the surface that far is a separate question, and it concerns the first assumption.

### Why the current does not stay constant

A plasma supplies electrons as well as ions. The surface normally sits below the plasma potential, so it repels electrons, and only the energetic ones arrive. As the surface becomes more positive it repels them less, and the electron current grows. If no other current flows, charging stops at the floating potential $V_f$, where the two currents are equal.

Take an ion current density $J_i$ that does not depend on $V$, and Maxwellian electrons of temperature $T_e$, expressed in volts. The retarded electron current is proportional to $\exp(V/T_e)$. Since it must equal $J_i$ at $V=V_f$, it is $J_i\exp[(V-V_f)/T_e]$. The charge balance becomes
$$C\frac{dV}{dt}=J_i\left[1-e^{(V-V_f)/T_e}\right]. \tag{3}$$

To integrate, define $u=e^{(V-V_f)/T_e}$. Then $dV=T_e\,du/u$, and partial fractions give
$$\int\frac{dV}{1-u}=T_e\int\frac{du}{u(1-u)}
=T_e\int\left(\frac1u+\frac1{1-u}\right)du
=T_e\left[\ln u-\ln(1-u)\right].$$

Between the starting potential 0 and the target $V$, the term $T_e\ln u$ increases by $V$. With $u_0=e^{-V_f/T_e}$ at the start and $u_1=e^{(V-V_f)/T_e}$ at the end,
$$t=\frac{C}{J_i}\left[V+T_e\ln\frac{1-u_0}{1-u_1}\right],\qquad V<V_f. \tag{4}$$

The first term is the simple estimate and the second is the delay caused by electrons. When $V_f-V$ is many times $T_e$, both $u_0$ and $u_1$ are small and the delay disappears. As $V$ approaches $V_f$, $u_1$ tends to 1 and the time diverges.

For the example, take $V_f=16$ V relative to the metal and an electron temperature of 3 eV. Then $u_0=e^{-16/3}=0.0048$ and $u_1=e^{-2}=0.135$, so the bracket in equation (4) is
$$10\ \mathrm V+3\ \mathrm V\times\ln\frac{0.9952}{0.8647}=10.42\ \mathrm V.$$

The delay is 4.2% of the simple time. Here the constant-current estimate is good because the target lies two electron temperatures below the floating potential.

If the floating potential is instead 8 V, with the other values unchanged, the surface never reaches 10 V. Numerical integration of equation (3) ends at 8.000 V. In that case 0.22 ms is not an approximate answer but an answer to the wrong question: the current has died out before the target is reached.

The same limit applies to breakdown. With $V_f=16$ V, the final field in the 100 nm film is 1.6 MV/cm, well below the assumed 5 MV/cm. The 1.1 ms found above therefore requires a source that keeps driving current up to 50 V. If $V_f$ is held at 16 V while the film is made thinner, the final field $V_f/d$ rises and equals 5 MV/cm at
$$d=\frac{16\ \mathrm V}{5\times10^6\ \mathrm{V/cm}}=32\ \mathrm{nm}.$$

Thickness thus has no influence on how fast the field grows at constant current, but it does set the final field when the plasma fixes the final voltage.

### The field above the film

Above the surface lies the plasma sheath. To size its effect, treat it as an empty gap of width $s$ between the film and a plasma at potential $V_p$. The downward field is $V/d$ in the film and $(V_p-V)/s$ in the gap. The displacement leaving the surface downward, minus that arriving from above, equals the surface charge:
$$\sigma=\frac{k\varepsilon_0V}{d}-\frac{\varepsilon_0(V_p-V)}{s}
=\left(C+\frac{\varepsilon_0}{s}\right)V-\frac{\varepsilon_0V_p}{s}.$$

For a given rise in potential, the sheath acts as a second capacitor in parallel. It increases the required charge, and hence the time, by the fraction
$$\frac{\varepsilon_0/s}{k\varepsilon_0/d}=\frac{d}{ks}.$$

With $s=0.3$ mm this is 0.013%. A plasma at 30 V also gives the uncharged surface an initial potential of 4 mV. Both effects are negligible because the sheath is thousands of times wider than the film.

### Where the charge sits and what the plasma does to the film

Ions do not all stop on the outermost plane. Suppose that the charge is spread evenly over a top depth $b$. A thin sheet at height $z$ above the metal, with charge $(\sigma/b)\,dz$, raises the surface potential by $(\sigma/b)\,z\,dz/(k\varepsilon_0)$, because its field exists only between the sheet and the metal. Summing the sheets gives
$$V=\frac{\sigma}{bk\varepsilon_0}\int_{d-b}^{d}z\,dz
=\frac{\sigma}{bk\varepsilon_0}\,\frac{d^2-(d-b)^2}{2}
=\frac{\sigma}{k\varepsilon_0}\left(d-\frac b2\right).$$

The charge acts as if it lay at its mean depth. For $b=4$ nm the time increases by the factor $100/98$, or by 2.0%.

Plasma exposure can also remove carbon-containing groups from the film and raise its permittivity near the surface. Let the top thickness $a$ have permittivity $k_a$. With the charge on the surface, the displacement is $\sigma$ in both layers, so their voltages add:
$$V=\frac{\sigma}{\varepsilon_0}\left(\frac{d-a}{k}+\frac{a}{k_a}\right).$$

For $a=10$ nm and $k_a=4$, the bracket is $36+2.5=38.5$ nm, compared with $100/2.5=40$ nm for the undamaged film. The same charge produces less voltage, and the time to 10 V increases by the factor $40/38.5$, or by 3.9%.

### Leakage, light and tunnelling

Take $J$ as constant again, and let a leakage current $J_l(V)$ flow through the film and rise with voltage. The charging time is then
$$t=C\int_0^V\frac{dV'}{J-J_l(V')}\le\frac{CV}{J-J_L},$$
where $J_L<J$ is the leakage at the target. The inequality holds because the denominator is smallest at the end. Subtracting $CV/J$ and dividing by it shows that the fractional delay is at most
$$\frac{J}{J-J_L}-1=\frac{J_L}{J-J_L}. \tag{5}$$

A deliberately high leakage of $10^{-6}$ A/cm² at 1 MV/cm is a thousandth of the ion current, so it delays charging by at most 0.1%.

Vacuum-ultraviolet light from the plasma can matter more, since it creates mobile carriers in the film. Assume that each photon moves at most one electron from the metal side to the surface, with no further injection of carriers. A rough flux of $10^{15}$ photons per cm² per second then carries at most
$$1.602\times10^{-19}\ \mathrm C\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}}=0.16\ \mathrm{mA/cm^2}.$$

If this whole current neutralized surface charge, the time would grow by the factor $1/(1-0.16)$, which is 19%. Light can also act in the opposite direction. Electrons ejected from the surface and lost to the plasma leave positive charge behind. If every photon did this, the time would fall by 14%. These are bounds for a constant current $J$: a photon that is reflected, or whose carriers recombine, contributes less. With the electron current of equation (3) included, the same photocurrent changes the time by a larger fraction, especially when the target lies close to $V_f$. For $V_f=16$ V the delay is 20% instead of 19%. A photocurrent that neutralizes charge also lowers the final potential, because charging now stops where $e^{(V-V_f)/T_e}=0.84$, which is 0.5 V below $V_f$.

Tunnelling from the metal into the film, through the triangular barrier that the field creates (Fowler–Nordheim tunnelling), is a different matter. An electron in the metal faces a barrier of height $\phi$, in volts, which the field lowers linearly to zero over the distance $\phi/F$. For $\phi=3$ V and 1 MV/cm this distance is 30 nm. The WKB approximation gives a transmission of about $e^{-S}$, with
$$S=\frac2\hbar\int_0^{\phi/F}\sqrt{2mq(\phi-Fx)}\,dx
=\frac{4\sqrt{2mq}\,\phi^{3/2}}{3\hbar F},$$
where $q$ is the elementary charge and $m$ the tunnelling mass. The integral follows from $\int_0^{\phi/F}\sqrt{\phi-Fx}\,dx=2\phi^{3/2}/(3F)$.

For $m$ equal to 0.4 electron masses, $S\approx224$ and the transmission is of order $10^{-97}$. To match the ion current, the metal would have to send more than $10^{94}$ A/cm² against the barrier. Tunnelling through the full barrier can be ignored at this field. Conduction through defects is not covered by this argument and belongs to the leakage treated above.

### All slowing effects together

The corrections can be combined by hand. With the charge spread over 4 nm inside the damaged layer, its mean depth of 2 nm removes $2/4=0.5$ nm from the bracket of 38.5 nm. The capacitance therefore increases by the factor $40/38=1.053$.

Next, subtract the maximal photocurrent and the leakage from the ion current, both taken as constant. The fraction left before electrons are counted is
$$\alpha=1-0.160-0.001=0.839.$$

Equation (3) now has $\alpha$ in place of 1 in its bracket. Writing $\alpha-u=\alpha(1-u/\alpha)$ and repeating the integration gives
$$\frac{J_it}{C}=\frac1\alpha\left[V+T_e\ln\frac{\alpha-u_0}{\alpha-u_1}\right]
=\frac{10.51\ \mathrm V}{0.839}=12.5\ \mathrm V.$$

Compared with 10 V this is a factor 1.25, and the larger capacitance raises it to 1.32. The full numerical calculation, which includes the sheath, gives the same factor and a time of 0.29 ms. More than half of the increase comes from the photocurrent, which was set to its upper bound. For these inputs the simple estimate has the right order of magnitude, but its second digit has no significance for a real process.

### Comparison with a real etch

A permittivity near 2.5 and a thickness of order 100 nm are reasonable for porous organosilicate films, and ion currents from a few tenths of a milliampere to several milliamperes per cm² are reasonable for etching plasmas. The breakdown field, photon flux, barrier and damaged layer are rough values that vary with the material and the tool. The leakage is far above that expected of a good undamaged film at this field.

In a plasma driven at radio frequency, the currents also vary within each cycle. At 13.56 MHz, the ion charge collected in one cycle changes the surface potential by
$$\frac{J}{fC}=\frac{10^{-3}\ \mathrm{A/cm^2}}{13.56\times10^6\ \mathrm{s^{-1}}\times22.14\times10^{-9}\ \mathrm{F/cm^2}}=3.3\ \mathrm{mV}.$$

This is tiny compared with 10 V, so a cycle-averaged current is adequate for the slow charging.

The grounded metal is also an assumption, and it can fail. A metal layer on a wafer may have no direct path to ground and may couple to it only through a capacitance $C_b$ per area. The two capacitors are then in series and carry the same charge. When the surface reaches its floating potential, the film holds only
$$V_{\text{film}}=V_f\,\frac{C_b}{C+C_b}.$$

For $V_f=16$ V and $C_b=C/10$, this is $16/11\approx1.5$ V, and the film never sees 10 V. If the metal is connected to ground, or to another region where the plasma holds it at a different potential, the film can take up much more of the available voltage. The time of 0.2 ms therefore describes how quickly charging can happen once such a path exists and the floating potential lies well above the target. It does not show that every exposed film charges to 10 V.

The numerical output below lists the inputs and the size of each correction.

## Values computed for the example and the checks

```
Film thickness: 100 nm
Relative permittivity: 2.5
Net ion current density: 1.0 mA/cm2
Target surface potential: 10 V
Vacuum permittivity: 8.8542e-14 F/cm
Capacitance per area: 22.14 nF/cm2
Charge per area at target: 0.2214 uC/cm2
Singly charged ion dose: 1.382e+12 per cm2
Mean spacing of charges: 8.51 nm
Field at target: 1.00 MV/cm
Charging time, formula: 0.2214 ms
Charging time, Poisson: 0.2214 ms
Sheath width: 0.3 mm
Plasma potential: 30 V
Initial potential from sheath: 4.00 mV
Delay from sheath: 0.0133 %
Depth of spread charge: 4 nm
Delay from spread charge: 2.04 %
Damaged layer thickness: 10 nm
Damaged layer permittivity: 4.0
Delay from damaged layer: 3.90 %
Floating potential: 16 V
Electron temperature: 3 eV
Delay from electrons: 4.22 %
Low floating potential tried: 8 V
Final potential in that case: 8.000 V
Leakage at target: 1.0e-06 A/cm2
Largest delay from leakage: 0.10 %
Photon flux: 1.0e+15 per cm2 per s
Largest photocurrent: 0.160 mA/cm2
Largest photo delay: 19.1 %
Largest photo speed-up: 13.8 % less time
Tunnel barrier: 3.0 eV
Tunnelling mass: 0.4 electron masses
WKB exponent at target: 224.5
log10 of transmission: -97.5
log10 of supply current needed to match J: 94.5 (current in A/cm2)
Breakdown field, rough: 5.0 MV/cm
Breakdown voltage: 50 V
Time to breakdown field at constant J: 1.11 ms
Field at floating potential: 1.60 MV/cm
Radio frequency: 13.56 MHz
Voltage step per RF cycle: 3.33 mV
Time with all slowing effects: 0.292 ms
Ratio to simple estimate: 1.32
```
